**Transverse electrocaloric effect in a quartic Landau model**

For a stable tetragonal polarization P0, a weak perpendicular field E raises the entropy density by α0E²/[2β1(β2−β1)P0⁴], so the crystal cools adiabatically. Here α0 is the temperature slope of the quadratic coefficient, and β1 and β2 are the quartic coefficients. The program minimizes the energy numerically and obtains the entropy from temperature differences of the minimum. It asserts the formula for twelve random stable crystals and field directions, and it checks the adiabatic temperature change by solving the full entropy balance. It also asserts the switching limit and the sign changes caused by field tilt, depolarizing fields, a temperature-dependent β2 and sixth-order terms. In the example, 0.01 MV/cm at 300 K gives a cooling of 1.27 mK. A tilt of 0.775° towards the polarization is enough to cancel it.

## Program and output

```python
"""Transverse electrocaloric effect of a tetragonal ferroelectric.

Result under test: for the energy density
  G = a0 (T-T0)/2 |P|^2 + b1/4 sum Pi^4 + b2/2 sum_{i<j} Pi^2 Pj^2 - E.P
a weak field E perpendicular to a stable P = (0,0,P0) changes the entropy by
  dS = a0 E^2 / (2 b1 (b2-b1) P0^4) > 0,
so that the crystal cools adiabatically.
P: polarization (C/m^2), E: macroscopic field (V/m), T: temperature (K),
a0, b1, b2: Landau coefficients (SI), T0: Curie temperature.
Extra terms, zero in the model, are used to find where the result fails:
slope = d(b2)/dT, g1 and g2 = sixth-order coefficients, dep = N/eps0 for
polar faces carrying a fixed compensating charge density pref.
Entropy is obtained from differences of the minimized G in temperature.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq

# Energy from its definition; derivatives are generated symbolically.
x, y, z, temp, ex, ey, ez = sp.symbols("x y z temp ex ey ez")
names = ["a0", "T0", "b1", "b2", "slope", "Tref", "g1", "g2", "dep", "pref"]
a0s, T0s, b1s, b2s, sls, Trs, g1s, g2s, deps, prefs = sp.symbols(names)
pairs = x**2*y**2 + y**2*z**2 + z**2*x**2
mixed = x**4*(y**2 + z**2) + y**4*(x**2 + z**2) + z**4*(x**2 + y**2)
G = (a0s*(temp - T0s)/2*(x**2 + y**2 + z**2)
     + b1s/4*(x**4 + y**4 + z**4) + (b2s + sls*(temp - Trs))/2*pairs
     + g1s/6*(x**6 + y**6 + z**6) + g2s/2*mixed
     + deps/2*(z - prefs)**2 - ex*x - ey*y - ez*z)
args = [x, y, z, temp, ex, ey, ez, a0s, T0s, b1s, b2s, sls, Trs,
        g1s, g2s, deps, prefs]
energy = sp.lambdify(args, G, "numpy")
gradient = sp.lambdify(args, [sp.diff(G, v) for v in (x, y, z)], "numpy")
hessian = sp.lambdify(
    args, [[sp.diff(G, v, w) for w in (x, y, z)] for v in (x, y, z)], "numpy")


def values(model):
    return [model[k] for k in names]


def relax(T, field, model, steps=10):
    """Follow the +z domain from zero field to the full field."""
    field = np.asarray(field, float)
    par = values(model)
    p = np.array([0.0, 0.0, 0.5])
    fractions = np.linspace(0, 1, steps + 1) if np.any(field) else [0.0]
    for fraction in fractions:
        e = fraction*field
        for _ in range(80):
            g = np.array(gradient(*p, T, *e, *par), float)
            h = np.array(hessian(*p, T, *e, *par), float)
            move = np.linalg.solve(h, g)
            p = p - move
            if np.max(np.abs(move)) < 1e-13:
                break
        else:
            raise RuntimeError("no equilibrium found")
    h = np.array(hessian(*p, T, *field, *par), float)
    assert np.linalg.eigvalsh(h)[0] > 0 and p[2] > 0
    return p


def minimum_energy(T, field, model, steps=10):
    return float(energy(*relax(T, field, model, steps), T, *field,
                        *values(model)))


def entropy(T, field, model, steps=10, h=0.05):
    return -(minimum_energy(T + h, field, model, steps)
             - minimum_energy(T - h, field, model, steps))/(2*h)


ZERO = (0.0, 0.0, 0.0)


def entropy_change(T, field, model, steps=10):
    return entropy(T, field, model, steps) - entropy(T, ZERO, model)


# Example: round illustrative values; the anisotropy b2 - b1 is assumed.
curie_constant, T, E = 1.0e5, 300.0, 1.0e6
c_lattice = 3.0e6
base = dict(a0=1/(epsilon_0*curie_constant), T0=450.0, b1=2.0e9, b2=5.0e9,
            slope=0.0, Tref=T, g1=0.0, g2=0.0, dep=0.0, pref=0.0)
a0, T0, b1, b2 = (base[k] for k in ("a0", "T0", "b1", "b2"))
ratio = b2/b1


def formula_dS(temperature, field):
    p0_squared = a0*(T0 - temperature)/b1
    return a0*field**2/(2*b1*(b2 - b1)*p0_squared**2)


def heat_capacity(temperature):
    return c_lattice + temperature*a0**2/(2*b1)


def adiabatic_change(temperature, field, steps=10):
    """Solve equality of total entropy, without a weak-field expansion."""
    start = c_lattice*np.log(temperature) + entropy(temperature, ZERO, base)

    def mismatch(t):
        return c_lattice*np.log(t) + entropy(t, field, base, steps) - start
    return brentq(mismatch, temperature - 2, temperature + 2,
                  xtol=1e-10) - temperature


# Zero-field state, its stability and the polar heat capacity.
P0 = np.sqrt(a0*(T0 - T)/b1)
state0 = relax(T, ZERO, base)
assert np.allclose(state0, [0, 0, P0], atol=1e-11)
curvature = np.array(hessian(*state0, T, *ZERO, *values(base)), float)
k_perp, k_par = (b2 - b1)*P0**2, 2*b1*P0**2
assert np.allclose(np.diag(curvature), [k_perp, k_perp, k_par], rtol=1e-8)
soft = dict(base, b2=0.8*b1)
assert np.linalg.eigvalsh(np.array(
    hessian(0, 0, P0, T, *ZERO, *values(soft)), float))[0] < 0
g_minus, g_mid, g_plus = [minimum_energy(t, ZERO, base)
                          for t in (T - 1, T, T + 1)]
c_polar = -T*(g_plus - 2*g_mid + g_minus)
assert abs(c_polar/(T*a0**2/(2*b1)) - 1) < 1e-6

# The claim for random stable crystals and random perpendicular directions.
rng = np.random.default_rng(4)
for _ in range(12):
    m = dict(base, a0=rng.uniform(0.5e6, 2e6), b1=rng.uniform(1e9, 4e9))
    m["b2"] = m["b1"]*rng.uniform(1.2, 5)
    t = m["T0"] - rng.uniform(50, 200)
    p = np.sqrt(m["a0"]*(m["T0"] - t)/m["b1"])
    strength = 0.01*(m["b2"] - m["b1"])*p**3
    angle = rng.uniform(0, 2*np.pi)
    found = entropy_change(
        t, (strength*np.cos(angle), strength*np.sin(angle), 0.0), m)
    expected = (m["a0"]*strength**2
                / (2*m["b1"]*(m["b2"] - m["b1"])*p**4))
    assert found > 0 and abs(found/expected - 1) < 5e-3

# Exact length relation at a field that is no longer weak.
for angle in np.radians([0, 20, 45]):
    f = (1e7*np.cos(angle), 1e7*np.sin(angle), 0.0)
    p = relax(T, f, base, 20)
    exact = 0.5*a0*(ratio - 1)*(p[0]**2 + p[1]**2)
    assert abs(entropy_change(T, f, base, 20)/exact - 1) < 1e-3

# Main example.
across = (E, 0.0, 0.0)
state = relax(T, across, base)
dS = entropy_change(T, across, base)
dS_weak = formula_dS(T, E)
dT = adiabatic_change(T, across)
dT_weak = -T*dS_weak/heat_capacity(T)
assert abs(dS/dS_weak - 1) < 5e-3
assert dT < 0 and abs(dT/dT_weak - 1) < 5e-3

# Maxwell relation, with susceptibility measured from the response.
chi_hi, chi_lo = [relax(t, (1e4, 0, 0), base)[0]/1e4 for t in (T+.5, T-.5)]
assert abs(0.5*E**2*(chi_hi - chi_lo)/dS_weak - 1) < 1e-3

# Coherent switching limit, tested by overdamped motion.
p_limit = P0*np.sqrt(b1/(3*(b1 + b2)))
E_limit = 2*(b2 - b1)*P0**2*p_limit/3


def overdamped_end(strength):
    p = np.array([0.0, 0.0, P0])
    par = values(base)
    for _ in range(6000):
        p = p - 5e-10*np.array(gradient(*p, T, strength, 0, 0, *par), float)
    return p


below, above = overdamped_end(0.99*E_limit), overdamped_end(1.01*E_limit)
assert below[2] > 0.5*P0
assert abs(above[2]) < 1e-6 and above[0] > 0.9*P0

# Longitudinal effect and critical tilt toward +P.
dS_par = entropy_change(T, (0.0, 0.0, E), base)
assert abs(dS_par/(-a0*E/(2*b1*P0)) - 1) < 0.02
dT_par = adiabatic_change(T, (0.0, 0.0, E))
assert dT_par > 0
tilt = E/((b2 - b1)*P0**3)
for multiple in (0.5, 1.0, 2.0):
    d = multiple*tilt
    tilted = entropy_change(T, (E*np.cos(d), 0.0, E*np.sin(d)), base)
    assert abs(tilted/dS_weak - (1 - multiple)) < 0.02
one = np.radians(1.0)
dT_toward = adiabatic_change(T, (E*np.cos(one), 0.0, E*np.sin(one)))
dT_away = adiabatic_change(T, (E*np.cos(one), 0.0, -E*np.sin(one)))
wrong_fraction = dS/(dS - dS_par)
# By cubic symmetry a +z domain in a z field represents an x domain here.
energy_gap = (minimum_energy(T, across, base)
              - minimum_energy(T, (0.0, 0.0, E), base))
assert energy_gap > 0

# Open polar faces with fixed compensating charge.
chi_par = 1/(epsilon_0*k_par)
N_critical = (ratio - 1)/chi_par
open_results = []
for N in (N_critical, 1.0):
    m = dict(base, dep=N/epsilon_0, pref=P0)
    open_results.append(entropy_change(T, across, m))
p_weak = E/k_perp
open_formula = 0.5*a0*p_weak**2*(ratio/(1 + chi_par) - 1)
assert abs(open_results[0]) < 0.02*dS_weak
assert open_results[1] < 0
assert abs(open_results[1]/open_formula - 1) < 0.01

# Temperature-dependent quartic anisotropy can reverse the effect.
slope_critical = (b2 - b1)/(T0 - T)
for multiple in (0.5, 2.0):
    changed = entropy_change(T, across,
                             dict(base, slope=multiple*slope_critical))
    assert abs(changed/dS_weak - (1 - multiple)) < 0.02

# So can sixth-order terms, even in a globally stable tetragonal state.
six = dict(base, g1=5e10)
p_six = relax(T, ZERO, six)[2]
k_six = (b2 - b1)*p_six**2 - six["g1"]*p_six**4
k_slope = (-(b2 - b1 - 2*six["g1"]*p_six**2)*a0
           / (b1 + 2*six["g1"]*p_six**2))
weak_field = 1e5
dS_six = entropy_change(T, (weak_field, 0.0, 0.0), six)
assert dS_six < 0
assert abs(dS_six/(-0.5*weak_field**2*k_slope/k_six**2) - 1) < 0.01
axis = np.linspace(-0.5, 0.5, 41)
gx, gy, gz = np.meshgrid(axis, axis, axis, indexing="ij")
for m in (base, six):
    lowest = minimum_energy(T, ZERO, m)
    assert np.min(energy(gx, gy, gz, T, *ZERO, *values(m))) >= lowest - 1e-3
g_rough = 2.0e9
six_a = entropy_change(T, across, dict(base, g1=g_rough))/dS
six_b = entropy_change(T, across, dict(base, g2=g_rough))/dS

# Rough device inputs and sizes of omitted effects.
thickness, ramp = 0.5e-3, 1.0e-3
breakdown, switching = 1.0e7, 2.0e6
loss_tangent, conductivity = 0.01, 1e-10
sound_speed, diffusivity = 4000.0, 1e-6
C = heat_capacity(T)
loss_heat = np.pi/4*E**2/k_perp*loss_tangent/C
leak_heat = conductivity*E**2*ramp/C
acoustic_time = thickness/sound_speed
thermal_time = thickness**2/(np.pi**2*diffusivity)
assert acoustic_time < ramp < thermal_time
assert E < switching < breakdown

print(f"Curie constant = {curie_constant:.1e} K; T0 = {T0:.0f} K")
print(f"a0 = {a0:.4e} J m/(C^2 K)")
print(f"b1 = {b1:.1e}, b2 = {b2:.1e} J m^5/C^4")
print(f"lattice heat capacity = {c_lattice:.2e} J/(m^3 K)")
print(f"working temperature = {T:.0f} K; field = {E/1e8:.3f} MV/cm")
print(f"thickness = {thickness*1e3:.2f} mm; voltage = {E*thickness:.0f} V")
print(f"P0 = {100*P0:.3f} uC/cm2")
print(f"transverse stiffness = {k_perp:.4e} J m/C^2")
print(f"longitudinal stiffness = {k_par:.4e} J m/C^2")
print(f"relative susceptibility across P = {1/(epsilon_0*k_perp):.1f}")
print(f"relative susceptibility along P = {chi_par:.1f}")
print(f"induced transverse P = {100*state[0]:.4f} uC/cm2")
print(f"change of polar component = {100*(state[2]-P0):.5f} uC/cm2")
print(f"change of length of P = {100*(np.linalg.norm(state)-P0):.5f} uC/cm2")
print(f"polar heat capacity = {c_polar:.4e} J/(m^3 K)")
print(f"total heat capacity = {C:.4e} J/(m^3 K)")
print(f"entropy change, numerical = {dS:.4f} J/(m^3 K)")
print(f"entropy change, weak field = {dS_weak:.4f} J/(m^3 K)")
print(f"adiabatic change, complete = {1e3*dT:.4f} mK")
print(f"adiabatic change, weak field = {1e3*dT_weak:.4f} mK")
print("Field dependence at the working temperature:")
for strength in (1e6, 5e6, 1e7):
    full = adiabatic_change(T, (strength, 0.0, 0.0), 20)
    weak = -T*formula_dS(T, strength)/C
    assert full < 0
    print(f" {strength/1e8:.2f} MV/cm: complete {1e3*full:.3f},"
          f" weak {1e3*weak:.3f} mK")
print(f"Temperature dependence at {E/1e8:.2f} MV/cm:")
for t in (250.0, 300.0, 350.0, 400.0):
    full = adiabatic_change(t, across, 20)
    assert full < 0
    print(f" {t:.0f} K: change {1e3*full:.3f} mK")
print(f"coherent switching field = {E_limit/1e8:.4f} MV/cm")
print(f"energy excess over x domain = {energy_gap:.4e} J/m^3")
print(f"longitudinal entropy change = {dS_par:.2f} J/(m^3 K)")
print(f"longitudinal adiabatic change = {1e3*dT_par:.3f} mK")
print(f"critical tilt toward +P = {np.degrees(tilt):.3f} degree")
print(f"change at 1 degree toward +P = {1e3*dT_toward:.3f} mK")
print(f"change at 1 degree toward -P = {1e3*dT_away:.3f} mK")
print(f"x-domain fraction cancelling dS = {100*wrong_fraction:.2f} percent")
print(f"critical depolarization factor = {N_critical:.5f}")
print(f"dS with open faces, N=1 = {open_results[1]:.3f} J/(m^3 K)")
print(f"critical db2/dT = {slope_critical:.3e} J m^5/(C^4 K)")
print(f"critical db2/dT over b2 = {100*slope_critical/b2:.3f} percent/K")
print(f"rough sixth-order size = {g_rough:.1e} J m^9/C^6")
print(f"dS ratio with g1 only = {six_a:.3f}; g2 only = {six_b:.3f}")
print(f"reversal case: g1 = {six['g1']:.1e} J m^9/C^6, g2 = 0")
print(f"reversal case: field = {weak_field/1e8:.3f} MV/cm,"
      f" dS = {dS_six:.4f} J/(m^3 K)")
print(f"rough 90-degree switching field = {switching/1e8:.2f} MV/cm")
print(f"rough breakdown field = {breakdown/1e8:.2f} MV/cm")
print(f"rough loss tangent = {loss_tangent:.2f};"
      f" loss warming = {1e3*loss_heat:.4f} mK")
print(f"rough conductivity = {conductivity:.1e} S/m;"
      f" ramp = {ramp*1e3:.1f} ms")
print(f"leakage warming, full field for ramp time = {1e3*leak_heat:.2e} mK")
print(f"rough sound speed = {sound_speed:.0f} m/s;"
      f" transit = {acoustic_time*1e3:.6f} ms")
print(f"rough diffusivity = {diffusivity:.1e} m^2/s;"
      f" thermal time = {thermal_time*1e3:.2f} ms")
print("no test failed")
```

Running it gives:

```
Curie constant = 1.0e+05 K; T0 = 450 K
a0 = 1.1294e+06 J m/(C^2 K)
b1 = 2.0e+09, b2 = 5.0e+09 J m^5/C^4
lattice heat capacity = 3.00e+06 J/(m^3 K)
working temperature = 300 K; field = 0.010 MV/cm
thickness = 0.50 mm; voltage = 500 V
P0 = 29.104 uC/cm2
transverse stiffness = 2.5412e+08 J m/C^2
longitudinal stiffness = 3.3882e+08 J m/C^2
relative susceptibility across P = 444.4
relative susceptibility along P = 333.3
induced transverse P = 0.3938 uC/cm2
change of polar component = -0.00666 uC/cm2
change of length of P = -0.00400 uC/cm2
polar heat capacity = 9.5667e+04 J/(m^3 K)
total heat capacity = 3.0957e+06 J/(m^3 K)
entropy change, numerical = 13.1341 J/(m^3 K)
entropy change, weak field = 13.1173 J/(m^3 K)
adiabatic change, complete = -1.2728 mK
adiabatic change, weak field = -1.2712 mK
Field dependence at the working temperature:
 0.01 MV/cm: complete -1.273, weak -1.271 mK
 0.05 MV/cm: complete -32.841, weak -31.780 mK
 0.10 MV/cm: complete -148.074, weak -127.119 mK
Temperature dependence at 0.01 MV/cm:
 250 K: change -0.599 mK
 300 K: change -1.273 mK
 350 K: change -3.334 mK
 400 K: change -15.644 mK
coherent switching field = 0.1522 MV/cm
energy excess over x domain = 2.9054e+05 J/m^3
longitudinal entropy change = -960.54 J/(m^3 K)
longitudinal adiabatic change = 93.128 mK
critical tilt toward +P = 0.775 degree
change at 1 degree toward +P = 0.370 mK
change at 1 degree toward -P = -2.915 mK
x-domain fraction cancelling dS = 1.35 percent
critical depolarization factor = 0.00450
dS with open faces, N=1 = -8.677 J/(m^3 K)
critical db2/dT = 2.000e+07 J m^5/(C^4 K)
critical db2/dT over b2 = 0.400 percent/K
rough sixth-order size = 2.0e+09 J m^9/C^6
dS ratio with g1 only = 1.003; g2 only = 0.997
reversal case: g1 = 5.0e+10 J m^9/C^6, g2 = 0
reversal case: field = 0.001 MV/cm, dS = -0.7215 J/(m^3 K)
rough 90-degree switching field = 0.02 MV/cm
rough breakdown field = 0.10 MV/cm
rough loss tangent = 0.01; loss warming = 0.0100 mK
rough conductivity = 1.0e-10 S/m; ramp = 1.0 ms
leakage warming, full field for ramp time = 3.23e-05 mK
rough sound speed = 4000 m/s; transit = 0.000125 ms
rough diffusivity = 1.0e-06 m^2/s; thermal time = 25.33 ms
no test failed
```
